**Coupled elastic relaxation times in a two-subband channel**

The program solves $\Gamma_i\lambda_i-\sum_jB_{ij}\lambda_j=v_i$ with $\tau_i=\lambda_i/v_i$. Here $\Gamma_i$ is the total scattering rate, $B_{ij}$ the cosine-weighted in-scattering rate, $v_i$ the speed and $\lambda_i$ the transport mean free path. It asserts agreement with a Boltzmann solution on discrete directions that assumes no cosine form, including a case with unequal masses and the thermal mobility. It also asserts the isotropic reduction $\tau_i=1/\Gamma_i$, the symmetric quadratic form, the finite threshold limit and an artificial case with a negative $\tau_2$. For the InP model at 77 K, the output gives $\tau_1=1.60$ ps and $\tau_2=1.09$ ps at the chemical potential, and a Coulomb-limited mobility of about 49,000 cm²/Vs. Inverse total rates would give about 6,700 cm²/Vs for the same scatterers. For isotropic point defects, both coupled times equal the inverse total rate, 0.418 ps. The printed sizes of neglected effects show that band bending, dielectric mismatch, intersubband polarization and roughness are not negligible.

## Verification by program

```python
"""Elastic multisubband momentum relaxation times in a two-dimensional channel.

Result under test, at one energy and for isotropic parabolic subbands:
    Gamma_i lambda_i - sum_j B_ij lambda_j = v_i,   tau_i = lambda_i / v_i
    Gamma_i = (2 pi/hbar) sum_j g_j <S_ij>
    B_ij    = (2 pi/hbar) g_j <S_ij cos(theta)>
S_ij: ensemble-averaged squared matrix element (eV^2 nm^2), g_j: density of
states per spin, v_i: speed, lambda_i: transport mean free path, < >: mean over
angle. Isotropic S_ij must give tau_i = 1/Gamma_i.
Internal units: eV, nm, ps. Material inputs are rough values for InP / Al2O3.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e * 1e12
GOLDEN = 2 * np.pi / HBAR
MASS = 0.08
H2M = sc.hbar**2 / (MASS * sc.m_e) / sc.e * 1e18      # hbar^2/m, eV nm^2
DOS = 1 / (2 * np.pi * H2M)                           # per spin, 1/(eV nm^2)
WIDTH, KAPPA, TEMP = 15.0, 12.5, 77.0
N_ELECTRON, N_CHARGE = 0.03, 0.01                     # per nm^2
KT = sc.k * TEMP / sc.e
MU_UNIT = 0.01                                       # nm^2/(V ps) to cm^2/(V s)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def wave(i, z, width):
    return np.sqrt(2 / width) * np.sin((i + 1) * np.pi * z / width)


def form_factor(i, j, q, width):
    """Integral of psi_i psi_j exp(-q z) over the hard-wall well."""
    def part(n):
        if n == 0:
            return -np.expm1(-q * width) / q
        return q * (1 - (-1)**n * np.exp(-q * width)) / (q**2 + (n * np.pi / width)**2)
    return (part(abs(i - j)) - part(i + j + 2)) / width


def ground_repulsion(q, width):
    """Electron-electron form factor of the lowest subband."""
    x = q * width
    p = 4 * np.pi**2
    return (3 * x + 2 * p / x + 2 * p**2 * np.expm1(-x) / (x**2 * (x**2 + p))) / (x**2 + p)


def pair_repulsion(a, b, q, width):
    """Double integral of two pair densities with exp(-q|z-z'|)."""
    z, w = gauss(0, width, 60)
    t, u = gauss(0, 1, 60)
    y = z[:, None] * t
    def rho(pair, s):
        return wave(pair[0], s, width) * wave(pair[1], s, width)
    integrand = rho(a, z)[:, None] * rho(b, y) + rho(b, z)[:, None] * rho(a, y)
    return np.sum(w[:, None] * z[:, None] * u * integrand * np.exp(-q * (z[:, None] - y)))


def fermi(x):
    return 1 / (1 + np.exp(x))


def make_channel(width=WIDTH, kappa=KAPPA, gap_shift=0.0, inter_eps=1.0):
    bottoms = H2M * (np.pi * np.array([1, 2]) / width)**2 / 2
    bottoms[1] += gap_shift
    def populations(mu):
        return 2 * DOS * KT * np.logaddexp(0, (mu - bottoms) / KT)
    mu = brentq(lambda m: populations(m).sum() - N_ELECTRON, -0.5, 1.0, xtol=1e-14)
    coulomb = sc.e / (2 * sc.epsilon_0 * kappa) * 1e9     # e^2/(2 eps), eV nm
    q_s = coulomb * 2 * DOS * np.sum(fermi((bottoms - mu) / KT))
    def kernel(i, j, q):
        eps = 1 + q_s * ground_repulsion(q, width) / q if i == j else inter_eps
        return N_CHARGE * (coulomb * form_factor(i, j, q, width) / (q * eps))**2
    return SimpleNamespace(width=width, bottoms=bottoms, mu=mu, n=populations(mu),
                           coulomb=coulomb, q_s=q_s, kernel=kernel)


def shell(channel, energy):
    """Wavevectors, densities of states and speeds of the open subbands."""
    k = np.sqrt(2 * (energy - channel.bottoms[channel.bottoms < energy]) / H2M)
    return k, np.full(len(k), DOS), H2M * k / HBAR


THETA, THETA_W = gauss(0, np.pi, 200)


def rates(kernel, k, dos):
    nb = len(k)
    s0, s1 = np.zeros((nb, nb)), np.zeros((nb, nb))
    for i in range(nb):
        for j in range(nb):
            q = np.sqrt((k[i] - k[j])**2 + 4 * k[i] * k[j] * np.sin(THETA / 2)**2)
            s = kernel(i, j, q) * THETA_W / np.pi
            s0[i, j], s1[i, j] = np.sum(s), np.sum(s * np.cos(THETA))
    return GOLDEN * s0 @ dos, GOLDEN * s1 * dos


def relaxation_times(kernel, k, dos, speed, method="full"):
    gamma, inflow = rates(kernel, k, dos)
    if method == "total":
        return 1 / gamma
    if method == "diagonal":
        return 1 / (gamma - np.diag(inflow))
    if method == "one_minus_cos":
        return 1 / (gamma - inflow.sum(axis=1))
    return np.linalg.solve(np.diag(gamma) - inflow, speed) / speed


def direct_boltzmann(kernel, k, dos, speed, n=160):
    """Solve the collision equation on discrete directions without an ansatz."""
    nb = len(k)
    angle = 2 * np.pi * np.arange(n) / n
    ux, uy = np.cos(angle), np.sin(angle)
    w = np.zeros((nb * n, nb * n))
    for i in range(nb):
        for j in range(nb):
            q = np.hypot(k[i] * ux[:, None] - k[j] * ux, k[i] * uy[:, None] - k[j] * uy)
            # The clipped q = 0 entry connects a state to itself and cancels.
            w[i*n:(i+1)*n, j*n:(j+1)*n] = (GOLDEN * dos[j] / n
                                         * kernel(i, j, np.maximum(q, 1e-6)))
    out = w.sum(axis=1)
    collision = np.diag(out) - w + out.mean() / (nb * n)   # fixes the constant mode
    h = np.linalg.solve(collision, np.outer(speed, ux).ravel()).reshape(nb, n)
    path = 2 * np.mean(h * ux, axis=1)
    shape_error = np.max(np.abs(h - path[:, None] * ux)) / np.max(np.abs(h))
    return path / speed, shape_error, h, ux


def mobility(channel, method="full"):
    e1, e2 = channel.bottoms
    total = norm = 0.0
    for a, b in ((e1, e2), (e2, channel.mu + 20 * KT)):
        for energy, weight in zip(*gauss(a, b, 60)):
            k, dos, speed = shell(channel, energy)
            if method == "direct":
                tau = direct_boltzmann(channel.kernel, k, dos, speed)[0]
            else:
                tau = relaxation_times(channel.kernel, k, dos, speed, method)
            thermal = 1 / (4 * KT * np.cosh((energy - channel.mu) / (2 * KT))**2)
            part = weight * thermal * 2 * dos * H2M * k**2 / 2
            total += np.sum(part * tau)
            norm += np.sum(part)
    # Integration by parts turns the unit-time integral into the density.
    assert abs(norm / N_ELECTRON - 1) < 1e-4
    return total * H2M / HBAR**2 / N_ELECTRON * MU_UNIT


ch = make_channel()
k, dos, speed = shell(ch, ch.mu)
gamma, inflow = rates(ch.kernel, k, dos)
tau = relaxation_times(ch.kernel, k, dos, speed)

# Form factors against quadrature, and absence of even-odd Coulomb coupling.
z, zw = gauss(0, WIDTH, 100)
for i, j in ((0, 0), (0, 1), (1, 1)):
    for q in (0.05, 0.4):
        value = np.sum(zw * wave(i, z, WIDTH) * wave(j, z, WIDTH) * np.exp(-q * z))
        assert np.isclose(value, form_factor(i, j, q, WIDTH), rtol=1e-9)
for q in (0.05, 0.4):
    assert np.isclose(pair_repulsion((0, 0), (0, 0), q, WIDTH),
                      ground_repulsion(q, WIDTH), rtol=1e-8)
    assert abs(pair_repulsion((0, 0), (0, 1), q, WIDTH)) < 1e-10
    assert abs(pair_repulsion((1, 1), (0, 1), q, WIDTH)) < 1e-10

# Linear equations against the discrete-direction Boltzmann equation.
tau_direct, shape_error, h, ux = direct_boltzmann(ch.kernel, k, dos, speed, 400)
direct_error = np.max(np.abs(tau_direct / tau - 1))
assert direct_error < 1e-5 and shape_error < 1e-8
current = np.sum(2 * dos * speed * np.mean(h * ux, axis=1))
drude = np.sum(2 * dos * (ch.mu - ch.bottoms) * tau) * H2M / HBAR**2
assert np.isclose(current, drude, rtol=1e-5)

# Unequal masses distinguish a speed ratio from a wavevector ratio.
k_mix, h2m_mix = np.array([0.45, 0.25]), H2M * np.array([1, 0.4])
dos_mix, speed_mix = 1 / (2 * np.pi * h2m_mix), h2m_mix * k_mix / HBAR
tau_mix = relaxation_times(ch.kernel, k_mix, dos_mix, speed_mix)
direct_mix = direct_boltzmann(ch.kernel, k_mix, dos_mix, speed_mix, 400)[0]
assert np.allclose(tau_mix, direct_mix, rtol=1e-5)
wrong_mix = relaxation_times(ch.kernel, k_mix, dos_mix, k_mix)
assert np.max(np.abs(wrong_mix / direct_mix - 1)) > 1e-3

# Symmetric quadratic form from the change of vector mean free path.
gamma_mix, inflow_mix = rates(ch.kernel, k_mix, dos_mix)
matrix = dos_mix[:, None] * (np.diag(gamma_mix) - inflow_mix)
assert np.allclose(matrix, matrix.T, rtol=1e-10)
phi = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
for path in (np.array([1.0, 0.7]), np.array([-0.4, 1.3])):
    dissipation = 0.0
    for i in range(2):
        for j in range(2):
            q = np.hypot(k_mix[i] - k_mix[j] * np.cos(phi), k_mix[j] * np.sin(phi))
            change = (path[i] - path[j] * np.cos(phi))**2 + (path[j] * np.sin(phi))**2
            dissipation += (GOLDEN / 2 * dos_mix[i] * dos_mix[j]
                            * np.mean(ch.kernel(i, j, q) * change))
    assert dissipation > 0 and np.isclose(path @ matrix @ path, dissipation, rtol=1e-6)

# Point defects: isotropic scattering, then an added second harmonic.
DEFECT_DENSITY, DEFECT_STRENGTH = 1e-3, 3.0           # nm^-3, eV nm^3
overlap = np.array([[np.sum(zw * wave(i, z, WIDTH)**2 * wave(j, z, WIDTH)**2)
                     for j in range(2)] for i in range(2)])
defect = DEFECT_DENSITY * DEFECT_STRENGTH**2 * overlap
def point_kernel(i, j, q):
    return defect[i, j] + 0 * q
def second_harmonic_kernel(i, j, q):
    c = (k[i]**2 + k[j]**2 - q**2) / (2 * k[i] * k[j])
    return defect[i, j] * (1 + 0.5 * (2 * c**2 - 1))
tau_iso = relaxation_times(point_kernel, k, dos, speed)
gamma_iso = GOLDEN * DOS * DEFECT_DENSITY * DEFECT_STRENGTH**2 * 2.5 / WIDTH
iso_direct = direct_boltzmann(point_kernel, k, dos, speed)[0]
iso_error = np.max(np.abs(iso_direct * gamma_iso - 1))
assert iso_error < 1e-9 and np.allclose(tau_iso, 1 / gamma_iso, rtol=1e-9)
harmonic_direct = direct_boltzmann(second_harmonic_kernel, k, dos, speed)[0]
assert np.allclose(harmonic_direct, 1 / gamma_iso, rtol=1e-9)

# Finite limiting time at the upper-subband threshold.
e2 = ch.bottoms[1]
tau_below = relaxation_times(ch.kernel, *shell(ch, e2 - 1e-10))[0]
tau_above = relaxation_times(ch.kernel, *shell(ch, e2 + 1e-10))
k_edge = np.sqrt(2 * (e2 - ch.bottoms[0]) / H2M)
s12 = ch.kernel(0, 1, k_edge)
slope = (ch.kernel(0, 1, k_edge + 1e-5) - ch.kernel(0, 1, k_edge - 1e-5)) / 2e-5
tau1_edge = 1 / (1 / tau_below + GOLDEN * DOS * s12)
s22 = N_CHARGE * (ch.coulomb / ch.q_s)**2
tau2_edge = ((1 - GOLDEN * DOS * slope * k_edge / 2 * tau1_edge)
             / (GOLDEN * DOS * (s12 + s22)))
# The residual is linear in the small upper wavevector times the well width.
assert np.allclose(tau_above, [tau1_edge, tau2_edge], rtol=1e-3)

# A backward-peaked artificial kernel gives a negative coefficient.
def backward_kernel(i, j, q):
    return 1e-3 * (0.1 + 0 * q if i == j else q**4)
k_back = np.array([1.0, 0.2])
speed_back = H2M * k_back / HBAR
tau_back = relaxation_times(backward_kernel, k_back, dos, speed_back)
assert np.allclose(tau_back, direct_boltzmann(backward_kernel, k_back, dos, speed_back)[0])
back_share = speed_back**2 * tau_back
assert tau_back[1] < 0 and back_share.sum() > 0
assert np.all(inflow > 0) and np.all(tau > 0)

# Thermal mobility and an independent evaluation at every energy node.
mob = {name: mobility(ch, name) for name in ("full", "total", "diagonal", "one_minus_cos")}
mob_direct = mobility(ch, "direct")
assert np.isclose(mob["full"], mob_direct, rtol=1e-4)

# Sizes of neglected effects.
gap = ch.bottoms[1] - ch.bottoms[0]
q_min = k[0] - k[1]
eps12 = 1 + (2 * (ch.n[0] - ch.n[1]) / gap * ch.coulomb / q_min
             * pair_repulsion((0, 1), (0, 1), q_min, WIDTH))
mob_depol = mobility(make_channel(inter_eps=eps12))
KAPPA_OX = 9.0
mob_image = mobility(make_channel(kappa=(KAPPA + KAPPA_OX) / 2))
# Hartree energy with equal potentials at both faces, from the Green function.
green = np.minimum(z[:, None], z) * (WIDTH - np.maximum(z[:, None], z)) / WIDTH
density = sum(ch.n[i] * wave(i, z, WIDTH)**2 for i in range(2))
hartree = 2 * ch.coulomb * green @ (zw * density)
hartree_shift = np.sum(zw * hartree * (wave(1, z, WIDTH)**2 - wave(0, z, WIDTH)**2))
mob_hartree = mobility(make_channel(gap_shift=hartree_shift))
BARRIER, MASS_OX, T_OX, GAP_BULK = 2.5, 0.25, 5.0, 1.4
decay = np.sqrt(2 * MASS_OX * sc.m_e * BARRIER * sc.e) / sc.hbar * 1e-9
leak = MASS_OX / MASS / decay
mob_leak = mobility(make_channel(width=WIDTH + 2 * leak))
mass_rise = 2 * (1 - MASS)**2 / GAP_BULK * ch.mu
n3 = 2 * DOS * KT * np.logaddexp(0, (ch.mu - 9 * ch.bottoms[0]) / KT)
LO, KAPPA_INF = 0.043, 9.6
omega = LO * sc.e / sc.hbar
alpha = (sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar)
         * np.sqrt(MASS * sc.m_e / (2 * sc.hbar * omega)) * (1 / KAPPA_INF - 1 / KAPPA))
def lo_rate(temp):
    x = LO * sc.e / (sc.k * temp)
    bose = 1 / np.expm1(x)
    return 2 * alpha * omega * 1e-12 * (bose * (1 - fermi(x)) + (bose + 1) * (1 - fermi(-x)))
DEFORMATION, RHO, SOUND = 7.0, 4800.0, 5100.0
stiffness = RHO * SOUND**2 / sc.e * 1e-27              # eV/nm^3
acoustic = GOLDEN * DOS * DEFORMATION**2 * KT / stiffness * 2.5 / WIDTH
ROUGH, CORR = 0.3, 2.0
rough = np.array([2 * GOLDEN * DOS * np.pi * (ROUGH * CORR)**2 * 4 * e
                  * ch.bottoms.sum() / WIDTH**2 for e in ch.bottoms])
field = ch.coulomb * N_ELECTRON * 10

pair = lambda a, f=".4f": " ".join(format(x, f) for x in a)
print(f"Mass {MASS} m0; permittivity {KAPPA}; width {WIDTH} nm; T {TEMP} K")
print(f"Electrons {N_ELECTRON*1e14:.2e}, charged centres {N_CHARGE*1e14:.2e} cm^-2")
print("Subband bottoms 1,2 (meV):", pair(1e3 * ch.bottoms, ".2f"))
print(f"Chemical potential {1e3*ch.mu:.2f} meV; kT {1e3*KT:.3f} meV")
print("Subband densities 1,2 (1e12 cm^-2):", pair(100 * ch.n))
print(f"Screening wavevector {ch.q_s:.4f} nm^-1; states/spin {DOS:.5f} eV^-1 nm^-2")
print("At chemical potential: k1,k2 (nm^-1):", pair(k))
print("Speeds v1,v2 (nm/ps):", pair(speed, ".2f"))
print("Total rates Gamma1,Gamma2 (ps^-1):", pair(gamma))
print("In-scattering B11,B12,B21,B22 (ps^-1):", pair(inflow.ravel()))
print("Mean free paths lambda1,lambda2 (nm):", pair(speed * tau, ".2f"))
print("Coupled tau1,tau2 (ps):", pair(tau))
print("Inverse total rates 1,2 (ps):", pair(1 / gamma))
print("No intersubband in-scattering tau1,tau2 (ps):", pair(1 / (gamma - np.diag(inflow))))
print("1-cos in all channels tau1,tau2 (ps):", pair(1 / (gamma - inflow.sum(axis=1))))
print(f"Largest relative difference from direct Boltzmann: {direct_error:.1e}")
print(f"Point defects: {DEFECT_DENSITY*1e21:.1e} cm^-3, strength {DEFECT_STRENGTH} eV nm^3")
print(f"Isotropic total rate {gamma_iso:.4f} ps^-1; inverse {1/gamma_iso:.4f} ps")
print("Isotropic coupled tau1,tau2 (ps):", pair(tau_iso))
print(f"Isotropic direct-solution relative error: {iso_error:.1e}")
print(f"Threshold: tau1 below {tau_below:.4f} ps; above 1,2:", pair(tau_above), "ps")
print(f"Backward kernel: tau2/tau1 {tau_back[1]/tau_back[0]:.4f} (dimensionless)")
print(f"Backward kernel: conductivity share 2/1 {back_share[1]/back_share[0]:.4f}")
print(f"Mobility, coupled: {mob['full']:.0f} cm^2/Vs = {mob['full']*1e-4:.4f} m^2/Vs")
print(f"Mobility, direct Boltzmann: {mob_direct:.0f} cm^2/Vs")
print(f"Mobility, inverse total rates: {mob['total']:.0f} cm^2/Vs")
print(f"Mobility, no intersubband in-scattering: {mob['diagonal']:.0f} cm^2/Vs")
print(f"Mobility, 1-cos in all channels: {mob['one_minus_cos']:.0f} cm^2/Vs")
print(f"Depolarization factor {eps12:.3f} at q={q_min:.3f} nm^-1; mobility {mob_depol:.0f} cm^2/Vs")
print(f"Mean permittivity {(KAPPA+KAPPA_OX)/2:.2f}: mobility {mob_image:.0f} cm^2/Vs")
print(f"Hartree gap shift {1e3*hartree_shift:.2f} meV: mobility {mob_hartree:.0f} cm^2/Vs")
print(f"Barrier {BARRIER} eV, oxide mass {MASS_OX} m0: penetration {leak:.3f} nm per face")
print(f"Width enlarged by penetration: mobility {mob_leak:.0f} cm^2/Vs")
print(f"Nonparabolic mass rise {100*mass_rise:.1f} % (bulk gap {GAP_BULK} eV)")
print(f"Third-subband density {n3*1e14:.2e} cm^-2")
print(f"Acoustic rate {acoustic:.4f} ps^-1 (potential {DEFORMATION} eV)")
print(f"Acoustic inputs: density {RHO:.0f} kg/m^3, sound speed {SOUND:.0f} m/s")
print(f"Optical phonon {1e3*LO:.0f} meV; high-frequency permittivity {KAPPA_INF}")
print(f"Polar coupling {alpha:.4f}; out-scattering scale (half the relaxation rate at the chemical potential) 77 K {lo_rate(77):.4f}, 300 K {lo_rate(300):.3f} ps^-1")
print(f"Roughness {ROUGH} nm, correlation {CORR} nm; rate scales 1,2 (ps^-1):", pair(rough))
print(f"k times mean free path, subbands 1,2: {pair(k*speed*tau, '.2f')}")
print(f"Surface field {field:.3f} MV/cm; rough InP breakdown scale 0.5 MV/cm")
print(f"Oxide field {field*KAPPA/KAPPA_OX:.3f} MV/cm (permittivity {KAPPA_OX})")
print(f"Tunnelling factor through {T_OX} nm oxide: {np.exp(-2*decay*T_OX):.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Mass 0.08 m0; permittivity 12.5; width 15.0 nm; T 77.0 K
Electrons 3.00e+12, charged centres 1.00e+12 cm^-2
Subband bottoms 1,2 (meV): 20.89 83.56
Chemical potential 96.68 meV; kT 6.635 meV
Subband densities 1,2 (1e12 cm^-2): 2.5328 0.4672
Screening wavevector 0.4543 nm^-1; states/spin 0.16709 eV^-1 nm^-2
At chemical potential: k1,k2 (nm^-1): 0.3989 0.1660
Speeds v1,v2 (nm/ps): 577.28 240.18
Total rates Gamma1,Gamma2 (ps^-1): 3.0583 7.3253
In-scattering B11,B12,B21,B22 (ps^-1): 2.3012 0.4683 0.4683 4.7573
Mean free paths lambda1,lambda2 (nm): 924.55 262.14
Coupled tau1,tau2 (ps): 1.6016 1.0914
Inverse total rates 1,2 (ps): 0.3270 0.1365
No intersubband in-scattering tau1,tau2 (ps): 1.3207 0.3894
1-cos in all channels tau1,tau2 (ps): 3.4622 0.4763
Largest relative difference from direct Boltzmann: 2.6e-08
Point defects: 1.0e+18 cm^-3, strength 3.0 eV nm^3
Isotropic total rate 2.3926 ps^-1; inverse 0.4180 ps
Isotropic coupled tau1,tau2 (ps): 0.4180 0.4180
Isotropic direct-solution relative error: 2.2e-16
Threshold: tau1 below 8.2945 ps; above 1,2: 1.5120 0.0647 ps
Backward kernel: tau2/tau1 -0.6945 (dimensionless)
Backward kernel: conductivity share 2/1 -0.0278
Mobility, coupled: 49095 cm^2/Vs = 4.9095 m^2/Vs
Mobility, direct Boltzmann: 49095 cm^2/Vs
Mobility, inverse total rates: 6746 cm^2/Vs
Mobility, no intersubband in-scattering: 35539 cm^2/Vs
Mobility, 1-cos in all channels: 80710 cm^2/Vs
Depolarization factor 1.330 at q=0.233 nm^-1; mobility 63372 cm^2/Vs
Mean permittivity 10.75: mobility 39757 cm^2/Vs
Hartree gap shift -19.03 meV: mobility 39843 cm^2/Vs
Barrier 2.5 eV, oxide mass 0.25 m0: penetration 0.772 nm per face
Width enlarged by penetration: mobility 49047 cm^2/Vs
Nonparabolic mass rise 11.7 % (bulk gap 1.4 eV)
Third-subband density 2.33e+05 cm^-2
Acoustic rate 0.1109 ps^-1 (potential 7.0 eV)
Acoustic inputs: density 4800 kg/m^3, sound speed 5100 m/s
Optical phonon 43 meV; high-frequency permittivity 9.6
Polar coupling 0.1216; out-scattering scale (half the relaxation rate at the chemical potential) 77 K 0.0487, 300 K 6.245 ps^-1
Roughness 0.3 nm, correlation 2.0 nm; rate scales 1,2 (ps^-1): 0.1400 0.5598
k times mean free path, subbands 1,2: 368.83 43.51
Surface field 0.217 MV/cm; rough InP breakdown scale 0.5 MV/cm
Oxide field 0.302 MV/cm (permittivity 9.0)
Tunnelling factor through 5.0 nm oxide: 2.6e-18
ALL CHECKS PASSED
```
